# Why Beta-Ga2O3 Absorbs at Higher Energy for Light Polarized Along b

In a band model of monoclinic beta-Ga2O3, the transitions below 4.9 eV have a summed strength for light polarized along b that is only about 1% of the strength for the two perpendicular polarizations together. Between 4.9 and 5.0 eV the strength along b already reaches about 0.4 of that for either of the other two. Several contributions shape this polarization dependence: a selection rule, the order of the valence bands, dipole directions within the a-c plane, which separate the two perpendicular polarizations from each other, and leakage that weakens the rule.

## The model and its conventions

The axes are y along b, z along c, and x along a*, the direction perpendicular to both. The crystal has point group C2h, with b as twofold axis and the a-c plane as mirror plane. Spin-orbit coupling, lattice vibrations and electron-hole attraction are left out at first.

The model is a tight-binding Hamiltonian \(H(\mathbf k)\) with Ga 4s and O 2p orbitals on the rounded crystal structure, with round hopping strengths. Two parameters, the Ga 4s level and an energy shift of the O \(p_b\) orbitals, are set so that the lowest allowed transitions at Gamma (\(\mathbf k=0\)) lie at 4.6 eV in the a-c plane and 4.9 eV along b. These are rough values in the regime of the real crystal. The size of the splitting is therefore an input.

For a conduction state c and a valence state v, the dipole element and its strength are

\[
M_j=\langle c|\partial H/\partial k_j|v\rangle ,\qquad F_j=\frac{2m}{\hbar^2}|M_j|^2 ,
\]

with \(m\) the free-electron mass, so that \(F_j\) is an energy. For the full one-electron Hamiltonian with a local potential, \(\partial H/\partial k_j=\hbar p_j/m\), and \(F_j=2|p_j|^2/m\).

## First contribution: the selection rule

Let \(\sigma\) be the mirror operation and \(I\) inversion. A nondegenerate state at Gamma has a sign under each, \(s=\pm1\) for the mirror and \(\pi=\pm1\) for inversion. The pairs \((\pi,s)\) define the four symmetry types:

\[
A_g(+,+),\quad B_g(+,-),\quad A_u(-,-),\quad B_u(-,+).
\]

The mirror reverses the b component of momentum, \(\sigma p_b\sigma^{-1}=-p_b\). Since \(\sigma\) is unitary, it can be inserted on both sides of the matrix element:

\[
\langle c|p_b|v\rangle=\langle\sigma c|\sigma p_b\sigma^{-1}|\sigma v\rangle=-s_cs_v\langle c|p_b|v\rangle .
\]

The element vanishes unless \(s_cs_v=-1\). The in-plane components are unchanged by the mirror and need \(s_cs_v=+1\). Inversion reverses every component, so each needs \(\pi_c\pi_v=-1\).

The conduction minimum at Gamma has type \(A_g\), built mainly from Ga s orbitals in phase. With \(\pi_c=s_c=+1\), the rules become

\[
\mathbf E\parallel b:\ v\in A_u,\qquad \mathbf E\perp b:\ v\in B_u .
\]

Valence states of type \(A_g\) and \(B_g\) are dark at Gamma for every polarization.

The orbital content follows from the structure. Every atom lies on a mirror plane, and inversion exchanges the atoms in pairs. The six O atoms of the primitive cell form three such pairs. A \(p\) orbital changes sign under inversion as it moves to its partner, so the in-phase sum of a pair is odd and the difference is even. The \(p_b\) orbitals are odd under the mirror and give 3 \(A_u\) and 3 \(B_g\) states. The two in-plane orbitals per atom are even and give 6 \(B_u\) and 6 \(A_g\) states. Light along b thus starts from oxygen orbitals pointing along b, and in-plane light from orbitals lying in the plane.

The rule does not depend on the chosen hoppings. It was tested on eight models with hoppings scaled randomly by factors between 0.5 and 1.5; the largest forbidden element was \(5\times10^{-14}\) of the largest element, which is rounding error. Moving one O atom by 0.05 Å along b removes the mirror, and the highest \(B_u\) state then acquires a small b strength. It is \(4\times10^{-4}\) eV for the first O site in the program, and \(1.5\times10^{-4}\) and \(4\times10^{-3}\) eV for the other two inequivalent sites.

## Second contribution: the order of the bands

The selection rule gives two edges,

\[
E_b=E_c-\max E(A_u),\qquad E_{ac}=E_c-\max E(B_u),
\]

but it does not say which is larger. Let the O \(p_b\) orbitals be shifted by \(\Delta\) relative to the in-plane orbitals, a term that C2h permits. At Gamma the \(A_u\) states of this model consist entirely of \(p_b\) orbitals, so they all move by \(\Delta\). The \(B_u\) states and the \(A_g\) conduction state contain no \(p_b\) and stay. Hence

\[
E_b(\Delta)=E_b(0)-\Delta,\qquad E_{ac}(\Delta)=E_{ac}(0).
\]

The chosen hoppings give \(E_b(0)=4.785\) eV, and the fitted shift is \(\Delta=-0.115\) eV, so \(E_b=4.785+0.115=4.900\) eV. Raising the \(p_b\) orbitals by 0.6 eV from there gives \(E_b=4.30\) eV, below the unchanged 4.60 eV. The symmetry is the same, but light along b would now be absorbed first.

The higher b onset therefore needs two statements: symmetry assigns different bands to the two polarizations, and the bonding places the highest \(A_u\) level deeper than the highest \(B_u\) level. The chosen hoppings already give this order at \(\Delta=0\), but they are inputs and \(\Delta\) is fitted, so the model accommodates the second statement without predicting it.

In the model a difference in strength is not the cause. The highest \(A_u\) state has \(F_b=20.7\) eV, while the two highest \(B_u\) states have total strengths of 20.0 and 20.5 eV.

## Third contribution: direction within the a-c plane

The selection rule treats all directions in the a-c plane alike, yet the onset varies there too. Without spin, time reversal allows nondegenerate states at Gamma to be chosen real. The momentum \(-i\hbar\nabla\) is then purely imaginary between them, and \(\mathbf M=i\mathbf d\) with \(\mathbf d\) a real vector. For a polarization at angle \(\theta\) from c toward a*,

\[
F(\theta)=\frac{2m}{\hbar^2}(d_c\cos\theta+d_{a^*}\sin\theta)^2=\frac{2m}{\hbar^2}|\mathbf d|^2\cos^2(\theta-\theta_0).
\]

Each \(B_u\) band is dark for one in-plane direction. The angle \(\theta_0\) depends on the wavefunctions, since no symmetry element singles out a direction in the plane.

In the model, the band at 4.600 eV has \(\theta_0=176^\circ\), that is, \(4^\circ\) from the c axis. The next, at 4.682 eV, has \(\theta_0=85^\circ\), near a*. Light along a* couples to the first band with only \(0.090/20.0=0.45\%\) of its strength, so its strong absorption begins about 0.08 eV higher than for c. The two axes need not be perpendicular: the third \(B_u\) band, at 5.49 eV, again points close to c.

## Fourth contribution: leakage away from Gamma

Absorption above an edge involves finite \(\mathbf k\), where the Gamma labels no longer hold in general. The mirror maps the Hamiltonian at \(\mathbf k\) to that at \(\sigma\mathbf k\), which has \(k_b\) reversed: \(\sigma H(\mathbf k)\sigma^{-1}=H(\sigma\mathbf k)\). Differentiating with respect to \(k_b\) gives

\[
\sigma\frac{\partial H}{\partial k_b}(\mathbf k)\sigma^{-1}=-\frac{\partial H}{\partial k_b}(\sigma\mathbf k).
\]

Near Gamma the phases of nondegenerate bands can be chosen so that \(\sigma|n(\mathbf k)\rangle=s_n|n(\sigma\mathbf k)\rangle\), and similarly for inversion. Inserting these relations into the matrix element yields

\[
M_b(\sigma\mathbf k)=-s_cs_vM_b(\mathbf k),\qquad M_b(-\mathbf k)=-\pi_c\pi_vM_b(\mathbf k).
\]

For a \(B_u\) valence band, \(s_cs_v=+1\) and \(\pi_c\pi_v=-1\). Then \(M_b\) is odd in \(k_b\) but even in \(\mathbf k\) as a whole. The lowest polynomial with both properties is

\[
M_b\simeq k_b(\alpha k_{a^*}+\gamma k_c),
\]

with constants \(\alpha,\gamma\). It vanishes for \(k_b=0\) and for \(\mathbf k\) along b. For an \(A_g\) valence band both products are \(+1\), so \(M_b\) is odd in both senses and starts as \(k_b\). A \(B_g\) band starts linearly in \(k_{a^*}\) and \(k_c\).

The strengths should grow as \(k^4\) for \(B_u\) and \(k^2\) for \(A_g\). Doubling \(k\) from 0.001 to 0.002 Å\(^{-1}\) in a general direction multiplies them by 15.99 and 4.00, against the expected 16 and 4.

To turn this into an absorption law, take parabolic bands with reduced mass \(\mu\), an amplitude growing as \(k^n\), and \(x=\hbar\omega-E_0\) as the energy above the edge. Apart from slowly varying factors of frequency,

\[
\int k^{2n}\,\delta\!\left(x-\frac{\hbar^2k^2}{2\mu}\right)k^2\,dk
=\frac{\mu}{\hbar^2}k^{2n+1}\Big|_{k=\sqrt{2\mu x}/\hbar}\propto x^{\,n+1/2}.
\]

The factor \(\mu/(\hbar^2k)\) comes from the derivative of the argument of the delta function. Allowed transitions (\(n=0\)) rise as \(x^{1/2}\), a gerade band (\(n=1\)) as \(x^{3/2}\), and the wrong polarization from a \(B_u\) band (\(n=2\)) as \(x^{5/2}\). The law fails where bands approach each other and mix strongly. For the top \(B_u\) band of the model the effective exponent of the b leakage is already about 2.3 near \(x=0.1\) eV and about 1.9 near 0.2 eV.

The model spectrum sums \(F_j\) over \(\mathbf k\) around Gamma with the actual model bands. In percent of its largest entry, the b strength in successive 0.1 eV windows from 4.6 eV is 0.02, 0.35 and 1.36, and then 27 in the window from 4.9 to 5.0 eV. The first three values are leakage, since no \(A_u\) edge has yet been reached; about 60% of it comes from the second \(B_u\) band. The jump marks the \(A_u\) edge.

If the onset is defined as the energy where the accumulated strength reaches 1% of the total for all polarizations below 5.2 eV, it lies at 4.66 eV for c, 4.74 eV for a* and 4.93 eV for b. Another threshold would move these numbers.

The spectrum uses a k spacing of 0.03 Å\(^{-1}\), which is not fully converged. With a spacing of 0.01 Å\(^{-1}\) the four b values become 0.03, 0.37, 1.7 and 30, the a* and c entries below 5.0 eV change by up to about 25% (the c values 22 and 58 used below become about 25 and 64), and entries above 5.0 eV change by up to about 30%. The onsets move by only about 0.01 eV, and the jump at the \(A_u\) edge remains.

## Weighing the neglected effects

**Spin-orbit coupling** mixes \(p_b\) with in-plane orbitals. Its matrix elements are of order \(\zeta/2\), where \(\zeta\) is the O 2p coupling, roughly 0.02 eV. Across the 0.30 eV between the top \(B_u\) and \(A_u\) levels, the mixed intensity is of order \((0.01/0.30)^2\approx0.001\). Diagonalization with spin gives the top \(B_u\) band a b strength of 0.0008 relative to the top \(A_u\) state. The second \(B_u\) band lies closer to the \(A_u\) level and reaches 0.0026.

**Thermal displacements** break the mirror momentarily. With a single mode energy of 0.05 eV, the rms displacements along each axis at 300 K are 0.03 Å for Ga and 0.06 Å for O. Forty random distortions, repeated identically in every cell, give the top \(B_u\) band an average relative b strength of order 0.001. So small a sample scatters widely: three hundred distortions give about 0.0015, and about 0.005 for the second \(B_u\) band. This is not a bound: longer-wavelength vibrations, phonon-assisted transitions and the thermal shift of the gap are missing.

**Misaligned light** can matter as much. If the field lies 5° from b toward c, a fraction \(\sin^2 5^\circ=0.0076\) of the intensity is polarized along c. Between 4.6 and 4.7 eV this adds \(0.0076\times22=0.17\) on the scale above, more than the intrinsic 0.02. Between 4.8 and 4.9 eV it adds \(0.0076\times58=0.44\), less than the intrinsic 1.36. These sums hold for an optically thin sample. The two components decay separately, so once the c component is absorbed the loss cannot exceed 0.76% of the light: with \(\alpha_c\) the absorption coefficient for c and \(d\) the thickness, the added 0.17 falls to about 0.11 at \(\alpha_c d=1\) and 0.017 at \(\alpha_c d=10\).

**Electron-hole attraction** lowers both edges. A hydrogenic estimate with a heavy hole, a rough static permittivity of 10 and the mean model mass of 0.18 \(m\) gives \(13.6\times0.18/10^2\approx0.025\) eV. In this estimate the shift is common to both edges and leaves their difference unchanged. The model's top valence bands are in fact light along one axis each. Using the mean inverse reduced mass lowers the estimate to about 0.019 eV for both edges, so their difference still hardly changes.

**Band filling** matters in a transparent conductor. For \(n=10^{19}\) cm\(^{-3}\) and flat valence bands at zero temperature,

\[
\delta E=\frac{\hbar^2}{2m_c}(3\pi^2n)^{2/3}\approx0.09\ \text{eV},
\]

with \(m_c\) the conduction mass. Both edges move up. The model's valence bands are not flat in every direction: at this filling the transition energy rises by 0.17 eV along c for the top \(B_u\) band and by 0.16 eV along b for the top \(A_u\) band, against 0.09 to 0.10 eV along the other axes. Absorption then starts at finite \(k\), so the leakage from \(B_u\) bands no longer starts from zero. The opposing reduction of the gap by carrier interactions is left out.

## Beside the real crystal

Measured onsets lie roughly at 4.5 to 4.6 eV for light near c and at 4.7 to 4.9 eV for light along b, depending on how the onset is extracted. The two edges of the model were set within these ranges. The model's conduction masses, 0.17 to 0.19 \(m\), are well below the accepted value of roughly 0.28 \(m\). With that mass the filling shift falls to about \(0.094\times0.18/0.28=0.06\) eV and the heavy-hole exciton estimate rises to about 0.04 eV. Static screening presumes a binding energy far below the optical phonon energies, which this is not. With the electronic permittivity of roughly 3.6 the same formula gives about 0.3 eV, so the hydrogenic estimate fixes neither the size of the shift in the real crystal nor its equality for the two edges. According to band calculations the real valence maximum lies on the zone boundary, a few hundredths of an eV above the top valence level at Gamma, so the smallest gap is indirect. The model, whose valence maximum is at Gamma, does not reproduce this; the edges discussed here are direct ones.

For a single-domain film at normal incidence, the surface decides which edge is seen. A (010) surface exposes only in-plane polarizations and hence the \(B_u\) edges. A (100) surface contains both b and c, and turning the polarization from c to b replaces the lower onset by the higher one. At intermediate angles the lower edge remains, with reduced strength. Rotated domains or unpolarized light mix the two, and the lower edge then sets the onset. The numerical output below lists the levels, strengths and spectrum.

## Computed results

```
cell a, b, c (rounded): 12.23, 3.04, 5.8 angstrom; beta 103.7 deg
Ga coordination: [4, 6]; Ga-O bonds 1.80 to 2.08 angstrom
hoppings sp, ss, pp-sigma, pp-pi: 3.0, -0.3, 0.5, -0.05 eV
  at 1.9, 3.0, 2.8, 2.8 angstrom; decay length 0.5 angstrom
rough input edges: a-c plane 4.6 eV, b 4.9 eV
fitted Ga s level above O p: 7.803 eV
fitted O p_b shift: -0.115 eV
b edge without that shift: 4.785 eV
valence states at Gamma: {'Ag': 6, 'Bg': 3, 'Au': 3, 'Bu': 6}
top levels at Gamma: irrep, transition energy eV, F(a*), F(b), F(c) eV
  Bu 4.600  0.090  0.000  19.917
  Bu 4.682  20.295  0.000  0.184
  Au 4.900  0.000  20.671  0.000
  Ag 5.300  0.000  0.000  0.000
  Bu 5.490  0.001  0.000  3.570
  Au 5.520  0.000  1.159  0.000
  Ag 5.541  0.000  0.000  0.000
  Bg 5.555  0.000  0.000  0.000
  Bg 5.568  0.000  0.000  0.000
Bu band at 4.600 eV: dipole axis 176.1 deg from c toward a*
Bu band at 4.682 eV: dipole axis 84.6 deg from c toward a*
Bu band at 5.490 eV: dipole axis 0.8 deg from c toward a*
largest relative rule violation, random models: 4.6e-14
F(b) of top Bu band, one O moved 0.05 angstrom: 4.32e-04 eV
reversed order, p_b raised 0.6 eV: b 4.30, a-c 4.60 eV
F(b) growth when k doubles: Bu 15.99, Ag 4.00
absorption exponents allowed, gerade, Bu leak: 0.50, 1.50, 2.50
conduction masses a*, b, c: 0.186, 0.187, 0.171 m_e
spectrum, percent of largest entry: window eV, a*, b, c
  4.5-4.6  0.00  0.00  0.00
  4.6-4.7  2.74  0.02  21.97
  4.7-4.8  25.45  0.35  38.57
  4.8-4.9  41.96  1.36  57.86
  4.9-5.0  63.56  27.18  64.90
  5.0-5.1  69.69  40.09  71.76
  5.1-5.2  80.36  63.96  100.00
onset at common threshold a*, b, c: 4.74, 4.93, 4.66 eV
summed strength below 4.9 eV, b relative to a*+c: 0.0091
share of that strength in outer layer of k box: 0.0000
spin-orbit 0.02 eV (rough): F(b) of top Bu / top Au = 8.48e-04
rms displacement at 300 K, 0.05 eV mode: Ga 0.028, O 0.059 angstrom
thermal displacements: F(b) of top Bu / top Au = 0.001
thermal energy at 300 K: 0.0259 eV
exciton binding, permittivity 10 (rough), heavy hole: 0.025 eV
filling shift at 1e+19 cm^-3: 0.094 eV
```
